# Hyperdynamics: the clock, preserved escape rates and bounds on the boost: a program that tests the result

```python
# Hyperdynamics. Potential V, bias dV >= 0, b = 1/kT, state A = one lattice cell,
# Z = int_A exp(-bV), vbar = sqrt(kT/2 pi m), TST rate k_j = vbar int_{S_j} exp(-bV)/Z.
# Under test: with clock t_h = sum dt exp(b dV) on V+dV, crossings of S_j per hypertime
# equal k_j*sigma_j, sigma_j = <exp(-b dV)> on S_j; boost B = <exp(b dV)>_biased = Z/Z_b;
# exp(b<dV>_b) <= B <= exp(b<dV>_0); B <= exp(b eps)/P0(dV<=eps); B k_j <= vbar/w;
# filled harmonic well formula; overdamped capacities obey
# 1/<exp(b dV)>_mu <= cap_b/cap_0 <= <exp(-b dV)>_mu, mu ~ exp(-bV)|grad q_0|^2,
# and, where V and dV are both mirror-symmetric, mean hypertime between mirror cores
# = Z/(D cap_b). Units: eV, Angstrom, ps, u.
import numpy as np
from scipy import constants as const, sparse
from scipy.sparse.linalg import splu
from scipy.integrate import quad
from scipy.special import gammaincc, gammaln

a, Ex, Ey, cpl, T, mass = 3.0, 0.30, 0.33, 0.10, 300.0, 100.0
height, qw, leak, gamma, dt, D, rcore = 0.20, 1.1, 0.02, 2.0, 0.015, 0.05, 0.3
kT = const.k * T / const.e
beta = 1.0 / kT
acc_unit = const.e / const.atomic_mass * 1e-4 / mass   # (A/ps^2) per (eV/A)
vbar = np.sqrt(kT * acc_unit / (2 * np.pi))
rng = np.random.default_rng(7)
def show(label, *vals):
    print(label + ": " + ", ".join("%.4g" % v for v in vals))
def s2(x):
    return np.sin(np.pi * x / a) ** 2
def V(x, y):
    return Ex * s2(x) + Ey * s2(y) + cpl * s2(x) * s2(y)
def bump(x):
    u = x - a * np.round(x / a)
    return np.maximum(1 - (u / qw) ** 2, 0.0) ** 2
def bias(x, y, h=height, lk=0.0):
    return h * bump(x) * bump(y) + lk * s2(x)

show("a (A), Ex, Ey, c (eV)", a, Ex, Ey, cpl)
show("T (K), kT (eV), m (u), vbar (A/ps)", T, kT, mass, vbar)
show("bias height (eV), q (A), w (A), leak (eV)", height, qw, a / 2 - qw, leak)

# ---- quadrature
n = 600
hq = a / n
g = -a / 2 + (np.arange(n) + 0.5) * hq
X, Y = np.meshgrid(g, g, indexing="ij")
w0 = np.exp(-beta * V(X, Y))
dV = bias(X, Y)
Z = w0.sum() * hq ** 2
def boost(field):
    return w0.sum() / (w0 * np.exp(-beta * field)).sum()
def mean_dV(lam):
    w = w0 * np.exp(-beta * lam * dV)
    return (w * dV).sum() / w.sum()
edge = np.full(n, a / 2)
lx, ly = np.exp(-beta * V(edge, g)), np.exp(-beta * V(g, edge))
k = 2 * vbar * hq * np.array([lx.sum(), ly.sum()]) / Z
om = lambda E: np.pi / a * np.sqrt(2 * E * acc_unit)
k_harm = np.array([om(Ex) * om(Ey) / om(Ey + cpl) * np.exp(-beta * Ex),
                   om(Ex) * om(Ey) / om(Ex + cpl) * np.exp(-beta * Ey)]) / np.pi
assert np.all(abs(k / k_harm - 1) < 0.05)      # anharmonic correction is O(kT/E)
B = boost(dV)
B_leak = boost(bias(X, Y, height, leak))
sigma = np.array([(lx * np.exp(-beta * bias(edge, g, height, leak))).sum() / lx.sum(),
                  (ly * np.exp(-beta * bias(g, edge, height, leak))).sum() / ly.sum()])
show("Z, Z_b (A^2)", Z, Z / B)
show("TST k_x, k_y (1/ps), ratio", k[0], k[1], k[0] / k[1])
show("TST k_x, k_y (1/s)", k[0] * 1e12, k[1] * 1e12)
show("harmonic k_x, k_y (1/ps)", *k_harm)
show("boost B, ln B", B, np.log(B))
show("1/k_tot (ps), 1/(B k_tot) (ps)", 1 / k.sum(), 1 / (B * k.sum()))
show("1/k_tot (ns)", 1e-3 / k.sum())

nodes, wts = np.polynomial.legendre.leggauss(16)
path = np.array([mean_dV(0.5 * (t + 1)) for t in nodes])
lnB_ti = 0.5 * beta * (wts * path).sum()
assert abs(lnB_ti - np.log(B)) < 1e-6 and np.all(np.diff(path) < 0)
wh = w0 * np.exp(-0.5 * beta * dV)
var_half = (wh * dV ** 2).sum() / wh.sum() - mean_dV(0.5) ** 2
slope = (mean_dV(0.501) - mean_dV(0.499)) / 0.002
assert abs(slope / (-beta * var_half) - 1) < 1e-4
lo, hi = np.exp(beta * mean_dV(1.0)), np.exp(beta * mean_dV(0.0))
cap_max = np.exp(beta * height)
assert 1 < lo < B < hi < cap_max
P0 = w0[dV == 0].sum() / w0.sum()
eps_list = np.linspace(0, height, 21)
eps_bound = np.array([np.exp(beta * e) * w0.sum() / w0[dV <= e].sum() for e in eps_list])
assert np.all(B < eps_bound)
scaled = np.array([boost(l * dV) for l in (1, 2, 10, 1e2, 1e4)])
assert np.all(np.diff(scaled) > 0) and 0 < 1 - scaled[-1] * P0 < 0.05
assert np.all(scaled[-1] * k < vbar / (a / 2 - qw))
noise = (w0 * np.exp(beta * dV)).sum() / w0.sum() / B
assert 1 < noise < cap_max / B
show("ln B by integration over lambda", lnB_ti)
show("<dV>_b, <dV>_0 (eV)", mean_dV(1.0), mean_dV(0.0))
show("exp(b<dV>_b), exp(b<dV>_0), exp(b dVmax)", lo, hi, cap_max)
show("P0(dV=0), 1/P0", P0, 1 / P0)
show("best eps (eV), its bound", eps_list[eps_bound.argmin()], eps_bound.min())
show("B at height x2, x10, x100, x1e4 (last not converged on this grid)", *scaled[1:])
show("B k_x, k_x/P0, vbar/w (1/ps)", B * k[0], k[0] / P0, vbar / (a / 2 - qw))

# ---- biased Langevin trajectories (BAOAB), first half clean bias, second half leaky
nw, nsteps = 3000, 6000
start = []
for lk in (0.0, leak):
    p = (w0 * np.exp(-beta * bias(X, Y, height, lk))).ravel()
    idx = rng.choice(p.size, nw, p=p / p.sum())
    start.append(np.array([X.ravel()[idx], Y.ravel()[idx]]))
r = np.hstack(start) + hq * (rng.random((2, 2 * nw)) - 0.5)
lkv = np.repeat([0.0, leak], nw)
vth = np.sqrt(kT * acc_unit)
v = vth * rng.standard_normal(r.shape)
def force(r):
    ph = 2 * np.pi / a * r
    s, ds = 0.5 * (1 - np.cos(ph)), np.pi / a * np.sin(ph)
    cell = np.round(r / a)
    u = r - a * cell
    gq = np.maximum(1 - (u / qw) ** 2, 0.0)
    f, df = gq * gq, -4 * u * gq / qw ** 2
    F = np.array([-(Ex + lkv + cpl * s[1]) * ds[0] - height * df[0] * f[1],
                  -(Ey + cpl * s[0]) * ds[1] - height * df[1] * f[0]])
    return F, height * f[0] * f[1] + lkv * s[0], cell
F, b, cell = force(r)
tot = lambda x, y: V(x, y) + bias(x, y, height, lkv)
fd = 1e-5
assert np.allclose(F[0], -(tot(r[0] + fd, r[1]) - tot(r[0] - fd, r[1])) / (2 * fd), atol=1e-4)
assert np.allclose(F[1], -(tot(r[0], r[1] + fd) - tot(r[0], r[1] - fd)) / (2 * fd), atol=1e-4)
c1 = np.exp(-gamma * dt)
c2 = vth * np.sqrt(1 - c1 ** 2)
clock, clock2, cross = np.zeros(2 * nw), np.zeros(2 * nw), np.zeros((2, 2 * nw))
for _ in range(nsteps):
    v += 0.5 * dt * acc_unit * F
    r += 0.5 * dt * v
    v = c1 * v + c2 * rng.standard_normal(r.shape)
    r += 0.5 * dt * v
    F, b, newcell = force(r)
    v += 0.5 * dt * acc_unit * F
    cross += newcell != cell
    cell = newcell
    e = np.exp(beta * b)
    clock += e
    clock2 += e * e
show("Langevin gamma (1/ps), dt (ps), walkers, steps", gamma, dt, nw, nsteps)
def check(est, err, ref):      # 4 standard errors plus 2% for the finite time step
    assert abs(est - ref) < 4 * err + 0.02 * ref
for name, sl, Bq, sg in (("clean", slice(0, nw), B, np.ones(2)),
                         ("leaky", slice(nw, None), B_leak, sigma)):
    th = clock[sl] * dt
    Bm, Be = clock[sl].mean() / nsteps, clock[sl].std() / nsteps / np.sqrt(nw)
    check(Bm, Be, Bq)
    show(name + " clock mean, error, quadrature B", Bm, Be, Bq)
    show(name + " MD time, hypertime (ps)", nw * nsteps * dt, th.sum())
    for j, ax in enumerate("xy"):
        nc = cross[j, sl]
        R = nc.sum() / th.sum()
        Re = np.sqrt(((nc - R * th) ** 2).sum()) / th.sum()
        check(R, Re, k[j] * sg[j])
        if name == "leaky" and ax == "x":
            assert k[0] - R > 4 * Re + 0.02 * k[0]
        show("%s %s count; rate, error, k*sigma (1/ps)" % (name, ax), nc.sum(), R, Re, k[j] * sg[j])
m2, m2e = clock2[:nw].mean() / nsteps, clock2[:nw].std() / nsteps / np.sqrt(nw)
check(m2, m2e, noise * B ** 2)
show("<e^2b dV>_b/B^2 run, quadrature; e^(b dVmax)/B", m2 / B ** 2, noise, cap_max / B)
show("leaky sigma_x, sigma_y, shifted k_x/k_y", sigma[0], sigma[1], k[0] * sigma[0] / (k[1] * sigma[1]))

# ---- overdamped dynamics on a two-cell grid with reflecting walls
m = 60
hg = a / m
L, Tr = np.meshgrid(-a / 2 + (np.arange(2 * m) + 0.5) * hg,
                    -a / 2 + (np.arange(m) + 0.5) * hg, indexing="ij")
ids = np.arange(L.size).reshape(L.shape)
ei = np.concatenate([ids[:-1].ravel(), ids[:, :-1].ravel()])
ej = np.concatenate([ids[1:].ravel(), ids[:, 1:].ravel()])
L, Tr = L.ravel(), Tr.ravel()
Lm, Tm = 0.5 * (L[ei] + L[ej]), 0.5 * (Tr[ei] + Tr[ej])
coreA, coreB = np.hypot(L, Tr) < rcore, np.hypot(L - a, Tr) < rcore
def factor(M, keep):
    M = M.tocsr()[keep][:, keep]
    d = M.diagonal()
    lu = splu((sparse.diags(1 / d) @ M).tocsc())
    return lambda rhs: lu.solve(rhs / d)
def channel(ax, h):
    xy = (lambda l, t: (l, t)) if ax == 0 else (lambda l, t: (t, l))
    cond = np.exp(-beta * (V(*xy(Lm, Tm)) + bias(*xy(Lm, Tm), h)))
    W = sparse.coo_matrix((cond, (ei, ej)), shape=(L.size, L.size)).tocsr()
    W = W + W.T
    C = (sparse.diags(np.asarray(W.sum(1)).ravel()) - W).tocsr()
    free = np.where(~(coreA | coreB))[0]
    p = coreB.astype(float)                      # probability of reaching core B first
    p[free] = factor(C, free)(-(C @ p)[free])
    diss = cond * (p[ei] - p[ej]) ** 2
    db = bias(*xy(L, Tr), h)
    minusL = sparse.diags(D / hg ** 2 * np.exp(beta * (V(*xy(L, Tr)) + db))) @ C
    keep = np.where(~coreB)[0]
    solve = factor(minusL, keep)
    u1, u2 = np.zeros(L.size), np.zeros(L.size)
    u1[keep] = solve(np.exp(beta * db[keep]))
    u2[keep] = solve(2 * np.exp(beta * db[keep]) * u1[keep])
    harm = -(C @ p)[coreA]
    tmean = (harm * u1[coreA]).sum() / harm.sum()
    assert abs(tmean * D * diss.sum() / Z - 1) < 1e-5
    i0 = np.argmin(np.hypot(L, Tr))
    shape = u2[i0] / (2 * u1[i0] ** 2)
    assert abs(shape - 1) < 0.03
    return diss, tmean, shape
show("overdamped D (A^2/ps), core radius, grid step (A)", D, rcore, hg)
ratios = {}
for ax, name, Ep, Eo in ((0, "x", Ex, Ey), (1, "y", Ey, Ex)):
    d0, t0, sh0 = channel(ax, 0.0)
    kramers = np.sqrt(Ep / (Eo + cpl)) * np.exp(-beta * Ep)
    assert abs(d0.sum() / kramers - 1) < 0.10
    show(name + " cap_0, saddle estimate, passage time (ps)", d0.sum(), kramers, t0)
    for h in (height, height / 2):
        dbb, tb, sh = channel(ax, h)
        be = beta * bias(Lm, Tm, h)              # the bias is symmetric in x and y
        low, up = d0.sum() / (d0 * np.exp(be)).sum(), (d0 * np.exp(-be)).sum() / d0.sum()
        ratios[name, h] = dbb.sum() / d0.sum()
        assert low - 1e-9 <= ratios[name, h] <= up + 1e-9 and up <= 1
        print("%s h=%.2f eV: lower, cap_b/cap_0, upper: %.5f, %.5f, %.5f"
              % (name, h, low, ratios[name, h], up))
        show("%s h=%.2f eV: hypertime (ps), <t^2>/2<t>^2" % (name, h), tb, sh)
    assert ratios[name, height] < ratios[name, height / 2]
show("overdamped x/y ratio change, h=0.20 and 0.10 eV",
     ratios["x", height] / ratios["y", height], ratios["x", height / 2] / ratios["y", height / 2])

# ---- harmonic well of dimension d filled flat up to energy E
bE = beta * height
def filled(d):
    return 1 / (gammaincc(d / 2, bE) + np.exp(-bE + d / 2 * np.log(bE) - gammaln(d / 2 + 1)))
rho0 = np.sqrt(2 * bE)
for d in (2, 12, 30):
    den = quad(lambda s: s ** (d - 1) * np.exp(-max(s * s / 2, bE)), 0, 20, points=[rho0])[0]
    num = quad(lambda s: s ** (d - 1) * np.exp(-s * s / 2), 0, 20, points=[rho0])[0]
    assert abs(num / den / filled(d) - 1) < 1e-6
samp = 0.5 * (rng.standard_normal((200000, 12)) ** 2).sum(1)
wt = np.exp(-np.maximum(bE - samp, 0))
assert abs(wt.mean() - 1 / filled(12)) < 4 * wt.std() / np.sqrt(wt.size)
show("filled well E/kT; B for d=2, 12, 30", bE, filled(2), filled(12), filled(30))
print("every check passed")
```

It prints:

```
a (A), Ex, Ey, c (eV): 3, 0.3, 0.33, 0.1
T (K), kT (eV), m (u), vbar (A/ps): 300, 0.02585, 100, 0.6301
bias height (eV), q (A), w (A), leak (eV): 0.2, 1.1, 0.4, 0.02
Z, Z_b (A^2): 0.2446, 0.0006442
TST k_x, k_y (1/ps), ratio: 1.983e-05, 6.45e-06, 3.074
TST k_x, k_y (1/s): 1.983e+07, 6.45e+06
harmonic k_x, k_y (1/ps): 2.027e-05, 6.587e-06
boost B, ln B: 379.7, 5.939
1/k_tot (ps), 1/(B k_tot) (ps): 3.806e+04, 100.2
1/k_tot (ns): 38.06
ln B by integration over lambda: 5.939
<dV>_b, <dV>_0 (eV): 0.1148, 0.1753
exp(b<dV>_b), exp(b<dV>_0), exp(b dVmax): 84.94, 881.1, 2290
P0(dV=0), 1/P0: 3.994e-05, 2.504e+04
best eps (eV), its bound: 0.2, 2290
B at height x2, x10, x100, x1e4 (last not converged on this grid): 4071, 1.477e+04, 2.165e+04, 2.483e+04
B k_x, k_x/P0, vbar/w (1/ps): 0.007527, 0.4965, 1.575
Langevin gamma (1/ps), dt (ps), walkers, steps: 2, 0.015, 3000, 6000
clean clock mean, error, quadrature B: 379.9, 0.5691, 379.7
clean MD time, hypertime (ps): 2.7e+05, 1.026e+08
clean x count; rate, error, k*sigma (1/ps): 1967, 1.917e-05, 4.937e-07, 1.983e-05
clean y count; rate, error, k*sigma (1/ps): 700, 6.824e-06, 2.947e-07, 6.45e-06
leaky clock mean, error, quadrature B: 433.9, 0.6129, 433.4
leaky MD time, hypertime (ps): 2.7e+05, 1.172e+08
leaky x count; rate, error, k*sigma (1/ps): 1083, 9.243e-06, 3.195e-07, 9.147e-06
leaky y count; rate, error, k*sigma (1/ps): 745, 6.359e-06, 2.549e-07, 6.289e-06
<e^2b dV>_b/B^2 run, quadrature; e^(b dVmax)/B: 3.063, 3.055, 6.032
leaky sigma_x, sigma_y, shifted k_x/k_y: 0.4613, 0.975, 1.454
overdamped D (A^2/ps), core radius, grid step (A): 0.05, 0.3, 0.05
x cap_0, saddle estimate, passage time (ps): 7.604e-06, 7.622e-06, 6.433e+05
x h=0.20 eV: lower, cap_b/cap_0, upper: 0.94785, 0.95081, 0.98941
x h=0.20 eV: hypertime (ps), <t^2>/2<t>^2: 6.766e+05, 0.9984
x h=0.10 eV: lower, cap_b/cap_0, upper: 0.98790, 0.98799, 0.99363
x h=0.10 eV: hypertime (ps), <t^2>/2<t>^2: 6.511e+05, 0.9999
y cap_0, saddle estimate, passage time (ps): 2.6e-06, 2.597e-06, 1.881e+06
y h=0.20 eV: lower, cap_b/cap_0, upper: 0.97077, 0.97228, 0.99250
y h=0.20 eV: hypertime (ps), <t^2>/2<t>^2: 1.935e+06, 0.9995
y h=0.10 eV: lower, cap_b/cap_0, upper: 0.99227, 0.99232, 0.99556
y h=0.10 eV: hypertime (ps), <t^2>/2<t>^2: 1.896e+06, 1
overdamped x/y ratio change, h=0.20 and 0.10 eV: 0.9779, 0.9956
filled well E/kT; B for d=2, 12, 30: 7.736, 262.1, 2.885, 1.006
every check passed
```
